## Tunnelling parameters of OH⁻ in KCl from dielectric readings

**Model.** An OH⁻ ion in KCl is described by six localised states, with its dipole along ±x, ±y or ±z. Tunnelling couples orientations 90° apart with matrix element $-\eta$, $\eta>0$. Overlap and 180° tunnelling are set to zero. The ions are independent, of density $n$, and in thermal equilibrium in a quasi-static field. The moment $p$ is an effective one: a dipole along the macroscopic field $\mathcal E$ has energy $-p\mathcal E$, so local-field factors are contained in $p$. In SI units the reorientation then adds $\Delta\varepsilon=n\alpha/\varepsilon_0$ to the relative permittivity, where $\alpha$ is the polarisability per ion.

**Readings.** The following values are made for this exercise and rounded as data are. Errors are independent standard deviations, and the temperatures are taken as free of error.

| Reading | $T$ (K) | $\Delta\varepsilon$ | Error |
|---|---|---|---|
| 1 | 0.10 | 0.1045 | 0.0010 |
| 2 | 2.00 | 0.0240 | 0.0003 |
| 3 | 0.50 | 0.0806 | 0.0006 |

The density is $n$ = 1.00 × 10¹⁷ cm⁻³, with a relative error of 3 %. Find $\eta$ and $p$ from readings 1 and 2, then use reading 3 to test the assumed orientations.

### Levels and polarisability

Each state has four neighbours at 90°. The symmetric sum A₁g therefore lies at $-4\eta$. The three differences of opposite orientations form T₁u at 0. The remaining two even combinations form E_g at $+2\eta$, which makes the trace vanish.

For a field along z, the dipole operator turns $(|{+z}\rangle-|{-z}\rangle)/\sqrt2$ into $p(|{+z}\rangle+|{-z}\rangle)/\sqrt2$. The squared matrix elements from this T₁u state are $p^2/3$ to A₁g and $2p^2/3$ to E_g. Parity forbids elements within a level, so second-order perturbation theory with occupations $P$ per state gives

$$\alpha=2\left[\frac{p^2}{3}\,\frac{P_A-P_T}{4\eta}+\frac{2p^2}{3}\,\frac{P_T-P_E}{2\eta}\right].$$

Inserting Boltzmann factors, with $x=\eta/kT$ and $u=e^{2x}$,

$$\alpha=\frac{p^2}{6\eta}\,g(x),\qquad g=1-\frac{6}{h},\qquad h=u^3+3u+2 .$$

For $x\to0$, $g\to2x$ and $\alpha\to p^2/(3kT)$. For $x\to\infty$, $\alpha\to p^2/(6\eta)$.

### Inversion

Take reading 1 to lie on the low-temperature plateau, $g(x_1)=1$, to be checked below. Then $g(x_2)=\rho=\Delta\varepsilon_2/\Delta\varepsilon_1$ = 0.230, or

$$u_2^3+3u_2+2=\frac{6}{1-\rho}.$$

The left side increases with $u_2$, so there is one positive root, $u_2$ = 1.261. The parameters follow from

$$\eta=\tfrac12 kT_2\ln u_2,\qquad p^2=\frac{6\eta\,\varepsilon_0\,\Delta\varepsilon_1}{n}.$$

With this $\eta$, $1-g(x_1)$ = 5.4 × 10⁻⁶, which is smaller than the relative error of reading 1 and confirms the plateau.

### Errors

Let $e_i$ be the relative error of reading $i$ and $e_n$ that of the density. Define the logarithmic slope

$$s(x)=\frac{d\ln g}{d\ln x}=\frac{36\,x\,u(1+u^2)}{h(h-6)} .$$

Differentiating $\ln g(x_2)=\ln\rho$ gives $s_2\,\delta\eta/\eta=e_2-e_1$, where $s_2=s(x_2)$ = 0.979. Differentiating $\ln p^2$ then gives

$$\frac{\delta\eta}{\eta}=\frac{e_2-e_1}{s_2},\qquad
\frac{\delta p}{p}=\frac12\left[\frac{e_2}{s_2}+\left(1-\frac1{s_2}\right)e_1-e_n\right].$$

The density error does not enter $\eta$. In $p$, the coefficient of $e_1$ is −0.011 and that of $e_2$ is 0.51: a relative error of the plateau reading has little weight in the moment, although it counts as much as an equal one of reading 2 in $\eta$. Adding independent contributions in quadrature,

- $\eta$ = 0.0200 ± 0.0003 meV,
- $p$ = 4.00 ± 0.07 D.

These values belong to the constructed readings.

### Testing the orientations

Consider instead eight wells along ⟨111⟩ with tunnelling $-\eta$ along the cube edges. The Hamiltonian is a sum of three independent two-level terms, one for each Cartesian sign. The levels A₁g, T₁u, T₂g and A₂u, with degeneracies 1:3:3:1, are equally spaced by $\Delta=2\eta$. Each two-level term carries a moment $p/\sqrt3$, so

$$\alpha=\frac{2p^2}{3\Delta}\tanh\frac{\Delta}{2kT}.$$

Both models have the form $\Delta\varepsilon=\Delta\varepsilon_1 f(x)$ once reading 1 is on the plateau, with $f=g$ or $f=\tanh$. For the second, $\tanh x_2=\rho$, and $1-\tanh x_1$ = 1.7 × 10⁻⁴ is again below the relative error of reading 1. Since $x_3=x_2T_2/T_3$, the prediction for reading 3 is $\Delta\varepsilon_1f(x_3)$, with relative error

$$(1-C)e_1+Ce_2,\qquad C=\frac{s_f(x_3)}{s_f(x_2)},$$

where $s_f=d\ln f/d\ln x$, equal to $2x/\sinh2x$ for $f=\tanh$.

| Wells | Predicted $\Delta\varepsilon_3$ | Error | Deviation of reading 3, in combined standard deviations |
|---|---|---|---|
| six ⟨100⟩ | 0.0802 | 0.0007 | 0.5 |
| eight ⟨111⟩ | 0.0766 | 0.0007 | 4.5 |

The combined deviation adds the errors of prediction and reading in quadrature. Reading 3 agrees with the six-well model within one standard deviation and differs from the eight-well model by more than four. Of these two models, the readings therefore favour ⟨100⟩ orientations.